# Gaussian Ions and the Mean Potential in Band Alignment: a numerical check

```python
# Result under test: replacing point ions of charge Z*e by Gaussians of
# standard deviation sigma (per Cartesian axis), at fixed electron density,
# raises the cell-averaged potential energy of an electron, measured from
# vacuum, by  Z e^2 sigma^2 / (2 eps0 Omega)  [Hartree units: 2 pi Z sigma^2 / Omega].
# Omega is the cell volume; several ions per cell add up.
# Pure-mathematics tests use Hartree units; the gate-stack example uses nm and eV.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import erf, erfc


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


# ---------- one ion: potential from the charge density, by shells ----------
def smeared_minus_point(r, density, r_end):
    """Electron energy, smeared minus point unit charge, at distance r."""
    return quad(lambda s: 4*np.pi*s*s*density(s)*(1/r - 1/s), r, r_end)[0]


def space_integral(density, r_end):
    return quad(lambda r: 4*np.pi*r*r*smeared_minus_point(r, density, r_end),
                0, r_end)[0]


width = 0.7


def gaussian(s):
    return np.exp(-s*s/(2*width**2))/(2*np.pi*width**2)**1.5


for r in (0.2, 0.7, 1.5, 2.5):
    direct = smeared_minus_point(r, gaussian, 12*width)
    assert abs(direct - erfc(r/(np.sqrt(2)*width))/r) < 1e-7

gauss_integral = space_integral(gaussian, 12*width)
assert abs(gauss_integral - 2*np.pi*width**2) < 1e-6

# other spherical shapes: (2 pi / 3) times the mean square radius
radius = 1.3
sphere_integral = space_integral(lambda s: 3/(4*np.pi*radius**3), radius)
assert abs(sphere_integral - 2*np.pi/3*(3*radius**2/5)) < 1e-6
exp_integral = space_integral(lambda s: np.exp(-2*s)/np.pi, 25.0)
exp_r2 = quad(lambda s: 4*s**4*np.exp(-2*s), 0, 25.0)[0]
assert abs(exp_integral - 2*np.pi/3*exp_r2) < 1e-6

# ---------- periodic lattice with strongly overlapping Gaussians ----------
# Unit cube centred on an ion, split into six equal pyramids with their apex
# at the ion; the pyramid coordinates remove the 1/r singularity.
wide = 0.3
nodes, weights = np.polynomial.legendre.leggauss(24)
x = (nodes + 1)/4
X, U, V = np.meshgrid(x, nodes, nodes, indexing="ij")
W = (weights/4)[:, None, None]*weights[None, :, None]*weights[None, None, :]
lattice_sum = np.zeros_like(X)
for i in range(-3, 4):
    for j in range(-3, 4):
        for k in range(-3, 4):
            d = np.sqrt((X - i)**2 + (X*U - j)**2 + (X*V - k)**2)
            lattice_sum += erfc(d/(np.sqrt(2)*wide))/d
lattice_mean = 6*np.sum(W*X**2*lattice_sum)
lattice_formula = 2*np.pi*wide**2
assert abs(lattice_mean - lattice_formula) < 1e-6

# ---------- zero-mean convention: interstitial potential goes down ----------
s_narrow, s_broad = 0.05, 0.10
m = np.arange(-26, 27)
MX, MY, MZ = np.meshgrid(m, m, m, indexing="ij")
G2 = (2*np.pi)**2*(MX**2 + MY**2 + MZ**2).astype(float)
keep = G2 > 0
sign_at_corner = np.where((MX + MY + MZ) % 2 == 0, 1.0, -1.0)
factor = np.exp(-G2*s_broad**2/2) - np.exp(-G2*s_narrow**2/2)
corner_change = -np.sum(4*np.pi*(factor*sign_at_corner)[keep]/G2[keep])
corner_formula = -2*np.pi*(s_broad**2 - s_narrow**2)
assert abs(corner_change - corner_formula) < 1e-7

# ---------- gate-stack example: silicon and cubic hafnia ----------
e_over_eps0 = const.e/const.epsilon_0*1e9          # V nm
bohr_nm = const.physical_constants["Bohr radius"][0]*1e9
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
a_si, a_ox = 0.543, 0.508                        # nm, rough lattice constants
z_si, z_hf, z_o = 4, 4, 6                        # valence charges
sigma = 0.05                                     # nm
charge_si = 8*z_si
charge_ox = 4*z_hf + 8*z_o


def mean_shift(charge, volume, s):
    return e_over_eps0*charge*s**2/(2*volume)    # eV


shift_si = mean_shift(charge_si, a_si**3, sigma)
shift_ox = mean_shift(charge_ox, a_ox**3, sigma)
shift_si_hartree = 2*np.pi*charge_si*(sigma/bohr_nm)**2/(a_si/bohr_nm)**3
assert abs(shift_si_hartree*hartree_eV - shift_si) < 1e-6
mixing_error = shift_ox - shift_si

# Planar-averaged Poisson equation: vacuum | silicon | hafnia | vacuum.
# Fixed electron layers of Gaussian width neutralise every atomic plane.
cells, vacuum, electron_width = 4, 2.0, 0.06     # -, nm, nm
start_si = vacuum
start_ox = start_si + cells*a_si
end_ox = start_ox + cells*a_ox
period = end_ox + vacuum
plane_index = np.arange(4*cells)
plane_z = np.concatenate([start_si + (plane_index + 0.5)*a_si/4,
                          start_ox + (plane_index + 0.5)*a_ox/4])
plane_charge = np.concatenate([
    np.full(4*cells, 2*z_si/a_si**2),
    np.where(plane_index % 2 == 0, 2*z_hf, 4*z_o)/a_ox**2])
G = 2*np.pi*np.arange(1, 20001)/period
structure = np.zeros(G.size, dtype=complex)
for z, q in zip(plane_z, plane_charge):
    structure += q*np.exp(-1j*G*z)/period


def window_mean(ion_width, z1, z2):
    """Mean electron energy (eV) between z1 and z2, G = 0 term dropped."""
    charge = structure*(np.exp(-(G*ion_width)**2/2)
                        - np.exp(-(G*electron_width)**2/2))
    energy = -e_over_eps0*charge/G**2
    window = (np.exp(1j*G*z2) - np.exp(1j*G*z1))/(1j*G*(z2 - z1))
    return 2*np.sum((energy*window).real)


def regional_means(ion_width):
    vac = window_mean(ion_width, 0.3, 1.0)
    si = window_mean(ion_width, start_si + a_si, start_si + 2*a_si)
    ox = window_mean(ion_width, start_ox + 2*a_ox, start_ox + 3*a_ox)
    edge = window_mean(ion_width, end_ox - a_ox, end_ox)
    return si - vac, ox - vac, edge - vac


si_point, ox_point, edge_point = regional_means(0.0)
si_gauss, ox_gauss, edge_gauss = regional_means(sigma)
assert abs((si_gauss - si_point) - shift_si) < 1e-4
assert abs((ox_gauss - ox_point) - shift_ox) < 1e-4
lineup_point = ox_point - si_point
lineup_gauss = ox_gauss - si_gauss
assert abs((lineup_gauss - lineup_point) - mixing_error) < 1e-4
edge_shift = edge_gauss - edge_point

# ---------- sizes of neglected effects ----------
sigma_small_error = sigma*np.sqrt(0.1/mixing_error)
volume_change = mean_shift(charge_ox, 1.05*a_ox**3, sigma) - shift_ox
shift_ox_semicore = mean_shift(4*12 + 8*z_o, a_ox**3, sigma)
u_hf, u_o = 0.006, 0.008                         # nm, rough vibration per axis
thermal = (mean_shift(4*4, a_ox**3, u_hf) + mean_shift(8*(-2), a_ox**3, u_o))

# Fixed-density assumption: hydrogen re-solved with a Gaussian nucleus.
step = 0.01
r_grid = step*np.arange(1, 3001)
sigma_bohr = sigma/bohr_nm


def hydrogen_ground(potential):
    level, vec = eigh_tridiagonal(1/step**2 + potential,
                                  np.full(r_grid.size - 1, -0.5/step**2),
                                  select="i", select_range=(0, 0))
    prob = vec[:, 0]**2
    return level[0], np.sum(prob*r_grid**2)/np.sum(prob)


e_point, r2_point = hydrogen_ground(-1/r_grid)
e_gauss, r2_gauss = hydrogen_ground(
    -erf(r_grid/(np.sqrt(2)*sigma_bohr))/r_grid)
assert abs(e_point + 0.5) < 1e-4 and abs(r2_point - 3) < 1e-3
# spreading of the electron cloud lowers the mean; ion smearing raises it
cancelled = (r2_gauss - r2_point)/(3*sigma_bohr**2)

# ---------- printed numbers ----------
print("Checks in Hartree units")
show("Gaussian sigma, single ion", width, "bohr", 2)
show("space integral, quadrature", gauss_integral, "hartree bohr^3", 6)
show("space integral, formula", 2*np.pi*width**2, "hartree bohr^3", 6)
show("overlapping lattice: sigma (cube edge 1 bohr)", wide, "bohr", 2)
show("overlapping lattice: mean shift, summed", lattice_mean, "hartree", 6)
show("overlapping lattice: mean shift, formula", lattice_formula, "hartree", 6)
show("zero-mean cell: interstitial change, summed", corner_change, "hartree", 6)
show("zero-mean cell: interstitial change, formula", corner_formula, "hartree", 6)
print("Gate stack inputs")
show("e/eps0", e_over_eps0, "V nm")
show("Si lattice constant (rough)", a_si, "nm", 3)
show("HfO2 lattice constant (rough)", a_ox, "nm", 3)
show("Si cell volume", a_si**3, "nm^3", 5)
show("HfO2 cell volume", a_ox**3, "nm^3", 5)
show("Si ion charge per cell", charge_si, "e", 0)
show("HfO2 ion charge per cell", charge_ox, "e", 0)
show("Gaussian sigma", sigma, "nm", 3)
show("model electron layer width", electron_width, "nm", 3)
print("Gate stack results")
show("Si mean shift, formula", shift_si, "eV")
show("Si mean shift, formula", shift_si_hartree, "hartree", 5)
show("Si mean shift, supercell", si_gauss - si_point, "eV")
show("HfO2 mean shift, formula", shift_ox, "eV")
show("HfO2 mean shift, supercell", ox_gauss - ox_point, "eV")
show("model lineup HfO2 - Si, point ions", lineup_point, "eV")
show("model lineup HfO2 - Si, Gaussian ions", lineup_gauss, "eV")
show("offset error if ion shapes are mixed", mixing_error, "eV")
show("sigma for a mixing error of 0.1 eV", sigma_small_error, "nm", 5)
print("Neglected effects")
show("HfO2 shift change, volume 5% larger", volume_change, "eV", 3)
show("HfO2 shift with Hf charge 12", shift_ox_semicore, "eV", 3)
show("shift in outermost HfO2 cell", edge_shift, "eV", 3)
show("rough vibration amplitude Hf", u_hf, "nm", 3)
show("rough vibration amplitude O", u_o, "nm", 3)
show("thermal blur, nominal ions +4 and -2", thermal, "eV", 3)
show("H level, point nucleus", e_point*hartree_eV, "eV", 3)
show("H level, Gaussian nucleus", e_gauss*hartree_eV, "eV", 3)
show("H mean square radius, point nucleus", r2_point, "bohr^2", 3)
show("H mean square radius, Gaussian nucleus", r2_gauss, "bohr^2", 3)
show("H: share of shift cancelled by relaxation", cancelled, "", 3)
print("all tests passed")
```

Running it gives:

```
Checks in Hartree units
Gaussian sigma, single ion: 0.70 bohr
space integral, quadrature: 3.078761 hartree bohr^3
space integral, formula: 3.078761 hartree bohr^3
overlapping lattice: sigma (cube edge 1 bohr): 0.30 bohr
overlapping lattice: mean shift, summed: 0.565487 hartree
overlapping lattice: mean shift, formula: 0.565487 hartree
zero-mean cell: interstitial change, summed: -0.047124 hartree
zero-mean cell: interstitial change, formula: -0.047124 hartree
Gate stack inputs
e/eps0: 18.0951 V nm
Si lattice constant (rough): 0.543 nm
HfO2 lattice constant (rough): 0.508 nm
Si cell volume: 0.16010 nm^3
HfO2 cell volume: 0.13110 nm^3
Si ion charge per cell: 32 e
HfO2 ion charge per cell: 64 e
Gaussian sigma: 0.050 nm
model electron layer width: 0.060 nm
Gate stack results
Si mean shift, formula: 4.5209 eV
Si mean shift, formula: 0.16614 hartree
Si mean shift, supercell: 4.5209 eV
HfO2 mean shift, formula: 11.0423 eV
HfO2 mean shift, supercell: 11.0423 eV
model lineup HfO2 - Si, point ions: -9.3909 eV
model lineup HfO2 - Si, Gaussian ions: -2.8694 eV
offset error if ion shapes are mixed: 6.5215 eV
sigma for a mixing error of 0.1 eV: 0.00619 nm
Neglected effects
HfO2 shift change, volume 5% larger: -0.526 eV
HfO2 shift with Hf charge 12: 16.563 eV
shift in outermost HfO2 cell: 10.986 eV
rough vibration amplitude Hf: 0.006 nm
rough vibration amplitude O: 0.008 nm
thermal blur, nominal ions +4 and -2: -0.031 eV
H level, point nucleus: -13.605 eV
H level, Gaussian nucleus: -7.941 eV
H mean square radius, point nucleus: 3.000 bohr^2
H mean square radius, Gaussian nucleus: 7.926 bohr^2
H: share of shift cancelled by relaxation: 1.839
all tests passed
```
